# Finite Mobility, Vanishing Born Quantum Lifetime: Unscreened Coulomb Impurities in Two Dimensions: verification in Python

```python
"""
RESULT UNDER TEST
In-plane, unscreened Coulomb impurities in a two-dimensional conductor give a
finite Born transport rate but a divergent Born total scattering rate.

Symbols: k Fermi wavevector, theta scattering angle, q = 2 k sin(theta/2),
V(q) = e^2/(2 eps q) bare interaction, alpha = e^2/(4 pi eps hbar v),
tau_tr transport lifetime, tau_q quantum lifetime (inverse total rate),
overlap = cos^2(theta/2) in graphene and 1 in a parabolic band.
Working units: nm, eV, s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

# ---------------------------------------------------------------- inputs
kappa_bottom, kappa_top = 4.0, 20.0      # rough: SiO2 below, HfO2 above
gate_distance = 10.0                     # nm
velocity = 1.0e6                         # m/s, rough graphene value
density_cm2, impurities_cm2 = 3.0e12, 5.0e11
temperature = 4.0                        # K
setback = 1.0                            # nm, for charges outside the plane
soft_phonon = 0.012                      # eV, rough soft polar mode of HfO2
lattice_constant = 0.246                 # nm

hbar_eVs = const.hbar / const.e
hbar_v = hbar_eVs * velocity * 1e9       # eV nm
kappa = 0.5 * (kappa_bottom + kappa_top)
e2_over_eps0 = const.e / const.epsilon_0 * 1e9   # eV nm
strength = e2_over_eps0 / (2 * kappa)    # V(q) = strength / q
alpha = strength / (2 * np.pi * hbar_v)
n_imp = impurities_cm2 * 1e-14           # nm^-2
k_fermi = np.sqrt(np.pi * density_cm2 * 1e-14)
e_fermi = hbar_v * k_fermi
dos = 2 * k_fermi / (np.pi * hbar_v)     # states per eV nm^2


def angular_average(potential, k, transport, graphene=True, theta_min=1e-9):
    """(1/pi) * integral over theta of V^2 * overlap * weight."""
    def integrand(log_theta):
        theta = np.exp(log_theta)
        s = np.sin(theta / 2)
        overlap = np.cos(theta / 2) ** 2 if graphene else 1.0
        weight = 2 * s * s if transport else 1.0
        return theta * potential(2 * k * s) ** 2 * overlap * weight / np.pi
    return quad(integrand, np.log(theta_min), np.log(np.pi),
                limit=400, epsabs=0, epsrel=1e-9)[0]


def rate(potential, transport, theta_min=1e-9):
    """Born rate in 1/s for the graphene example."""
    avg = angular_average(potential, k_fermi, transport, True, theta_min)
    return n_imp * k_fermi * avg / (hbar_v * hbar_eVs)


def mobility(tau):
    return tau * velocity ** 2 / e_fermi * 1e4       # cm^2/Vs


def cut_ratio(theta_c):
    """Derived total rate above theta_c over full transport rate, graphene."""
    return (2 / np.tan(theta_c / 2) - np.pi + theta_c) / np.pi


def bare(q):
    return strength / q


# ------------------------------- golden rule as a plain sum over final states
# hbar = v = k = alpha = n_imp = 1; energy conservation by a narrow Gaussian
step, width, q_cut = 0.002, 0.01, 0.4
axis = (np.arange(-530, 530) + 0.5) * step
kx, ky = np.meshgrid(axis, axis, indexing="ij")
kr = np.hypot(kx, ky)
q2 = (kx - 1) ** 2 + ky ** 2
cosine = kx / kr
delta = np.exp(-0.5 * ((kr - 1) / width) ** 2) / (width * np.sqrt(2 * np.pi))
terms = (2 * np.pi * step ** 2 / (2 * np.pi) ** 2 * (2 * np.pi) ** 2 / q2
         * 0.5 * (1 + cosine) * delta)
sum_transport = np.sum(terms * (1 - cosine))
sum_total = np.sum(terms[q2 > q_cut ** 2])
formula_total = np.pi ** 2 * cut_ratio(2 * np.arcsin(q_cut / 2))
# the finite Gaussian width shifts the transport sum by about one per cent
assert abs(sum_transport / np.pi ** 2 - 1) < 0.02
assert abs(sum_total / formula_total - 1) < 0.015

# ------------------------------- closed forms against quadrature
for theta_c in (1e-1, 1e-3, 1e-5):
    numeric = angular_average(lambda q: 1 / q, 1.3, False, False, theta_c)
    assert np.isclose(numeric, 1 / np.tan(theta_c / 2) / (2 * np.pi * 1.3**2),
                      rtol=1e-6)
assert np.isclose(angular_average(lambda q: 1 / q, 1.3, True, False),
                  1 / (2 * 1.3 ** 2), rtol=1e-6)
rate_tr = rate(bare, True)
formula_tr = np.pi**2 * alpha**2 * velocity * 1e9 * n_imp / k_fermi
assert np.isclose(rate_tr, formula_tr, rtol=1e-6)
for theta_c in (1e-1, 1e-3, 1e-5):
    assert np.isclose(rate(bare, False, theta_c) / rate_tr,
                      cut_ratio(theta_c), rtol=1e-6)


# a setback of the charges leaves the leading divergence unchanged
def remote(q):
    return strength / q * np.exp(-q * setback)


remote_share = rate(remote, False, 1e-5) / rate(bare, False, 1e-5)
assert abs(remote_share - 1) < 1e-3
remote_gain = rate_tr / rate(remote, True)


# ------------------------------- Boltzmann collision matrix on N angles
def collision_matrix(count):
    """Out-scattering sum and current relaxation rate, over transport rate."""
    index = np.arange(count)
    half = (index[:, None] - index[None, :]) * np.pi / count
    np.fill_diagonal(half, np.pi / 2)
    hop = (np.cos(half) / np.sin(half)) ** 2 / count
    out = hop.sum(axis=1)
    drive = np.cos(2 * np.pi * index / count)
    response = np.linalg.solve(np.diag(out) - hop + 1.0 / count, drive)
    return out[0], 1 / (2 * np.mean(response * drive))


coarse, fine = collision_matrix(200), collision_matrix(800)
assert abs(fine[1] - 1) < 0.005 and abs(fine[1] - 1) < abs(coarse[1] - 1)
assert abs(fine[0] / coarse[0] - 4) < 0.1


# ------------------------------- gate formula against a Poisson solution
def gated_inverse(q):
    return (q * (kappa_bottom + kappa_top / np.tanh(q * gate_distance))
            / e2_over_eps0)


h, q_test = 0.05, 0.1
n_below, n_above = 2000, int(round(gate_distance / h))
edge = np.r_[np.full(n_below, kappa_bottom), np.full(n_above, kappa_top)]
bands = np.zeros((3, edge.size - 1))
bands[1] = (edge[:-1] + edge[1:]) * (1 / h + q_test ** 2 * h / 2)
bands[0, 1:] = -edge[1:-1] / h
bands[2, :-1] = -edge[1:-1] / h
source = np.zeros(edge.size - 1)
source[n_below - 1] = 1.0
poisson = solve_banded((1, 1), bands, source)[n_below - 1] * e2_over_eps0
assert np.isclose(poisson, 1 / gated_inverse(q_test), rtol=1e-3)

# ------------------------------- potentials that are finite at q = 0
cases = {
    "carriers": lambda q: 1 / (q / strength + dos),
    "gate": lambda q: 1 / gated_inverse(q),
    "carriers+gate": lambda q: 1 / (gated_inverse(q) + dos),
}
results = {}
for name, potential in cases.items():
    total, transport = rate(potential, False), rate(potential, True)
    # finite: lowering the smallest angle a thousandfold changes nothing
    assert np.isclose(total, rate(potential, False, 1e-6), rtol=1e-4)
    assert transport <= 2 * total
    results[name] = (1 / total, 1 / transport)

s = 2 * alpha                            # q_s / (2 k)
assert np.isclose(strength * dos, 4 * alpha * k_fermi) and s < 1
root, arc = np.sqrt(1 - s * s), np.arccosh(1 / s)
int_A = 1 / s - np.pi / 2 + s * arc / root
int_K = -1 + np.pi * s / 2 + root * arc
int_B = np.pi / 4 - 2 * s * int_K + s * s * int_A
assert np.isclose(1 / results["carriers"][0] / rate_tr, 2 * int_A / np.pi,
                  rtol=1e-5)
assert np.isclose(1 / results["carriers"][1] / rate_tr, 4 * int_B / np.pi,
                  rtol=1e-5)


# ------------------------------- beyond Born: Dirac-Coulomb phase shifts
def phase_steps(g, radius, count):
    """delta(j+1) - delta(j) for j = 1/2, 3/2, ...; g > 0 is attraction."""
    j = np.arange(count) + 0.5

    def asymptotic_phase(coupling):
        run = solve_ivp(
            lambda t, p: np.exp(t) + coupling - j * np.sin(2 * p),
            (np.log(1e-6), np.log(radius)), 0.5 * np.arcsin(coupling / j),
            method="DOP853", rtol=1e-11, atol=1e-12)
        assert run.success
        last = run.y[:, -1]
        return last - j * np.cos(2 * last) / (2 * radius)
    return np.diff(asymptotic_phase(g) - asymptotic_phase(0.0))


def exact_over_born(g, radius=400.0, count=12):
    steps = phase_steps(g, radius, count)
    tail = g * g / (count - 0.5)         # remaining waves, weak-phase limit
    return 4 * (np.sum(np.sin(steps) ** 2) + tail) / (np.pi * g) ** 2


weak = 0.5 * (exact_over_born(0.02) + exact_over_born(-0.02))
assert abs(weak - 1) < 5e-3
attract, repel = exact_over_born(alpha), exact_over_born(-alpha)
phase_shift_error = abs(exact_over_born(alpha, 200.0, 8) - attract)
assert phase_shift_error < 0.01
drift = phase_steps(alpha, 400.0, 12)[-1] * 11 / alpha
assert abs(drift + 1) < 0.05             # delta(j) drifts as -g ln j

# ------------------------------- other neglected effects
kT = const.k * temperature / const.e
kT_room = const.k * 300.0 / const.e
phonons_cold = 1 / np.expm1(soft_phonon / kT)
phonons_room = 1 / np.expm1(soft_phonon / kT_room)
direction = np.linspace(0, 2 * np.pi, 361)
px = 4 * np.pi / (3 * lattice_constant) + k_fermi * np.cos(direction)
py = k_fermi * np.sin(direction)
ph1 = lattice_constant * (px / 2 + np.sqrt(3) / 2 * py)
ph2 = lattice_constant * (-px / 2 + np.sqrt(3) / 2 * py)
band = np.abs(1 + np.exp(1j * ph1) + np.exp(1j * ph2))
warping = (band.max() - band.min()) / (2 * band.mean())
gate_field = (density_cm2 * 1e4 * const.e
              / (const.epsilon_0 * kappa_top) * 1e-8)    # MV/cm

# ---------------------------------------------------------------- output
tau_tr = 1 / rate_tr
print(f"dielectric constants below, above, mean: {kappa_bottom:.0f}, "
      f"{kappa_top:.0f}, {kappa:.0f}")
print(f"band velocity: {velocity:.1e} m/s")
print(f"carrier density: {density_cm2:.1e} cm^-2")
print(f"impurity density: {impurities_cm2:.1e} cm^-2")
print(f"gate distance: {gate_distance:.0f} nm")
print(f"coupling alpha: {alpha:.4f}")
print(f"Fermi wavevector: {k_fermi:.4f} nm^-1")
print(f"Fermi energy: {e_fermi:.4f} eV")
print("-- direct sum over final states / formula")
print(f"transport: {sum_transport / np.pi**2:.4f}")
print(f"total with q > {q_cut} k: {sum_total / formula_total:.4f}")
print("-- unscreened impurities")
print(f"tau_tr: {tau_tr * 1e12:.4f} ps")
print(f"k times transport mean free path: "
      f"{k_fermi * velocity * 1e9 * tau_tr:.1f}")
print(f"transport rate as an energy, hbar/tau_tr: {hbar_eVs / tau_tr:.5f} eV")
print(f"mobility: {mobility(tau_tr):.0f} cm^2/Vs")
print("-- unscreened total rate, transfers below 2 pi/L dropped")
for length_um in (0.1, 1.0, 10.0):
    theta_c = 2 * np.arcsin(np.pi / (length_um * 1e3 * k_fermi))
    total = rate(bare, False, theta_c)
    print(f"L={length_um:g} um: theta_c={theta_c:.3e} rad, tau_tr/tau_q="
          f"{total * tau_tr:.2f}, tau_q={1e12 / total:.3e} ps, "
          f"hbar/tau_q={hbar_eVs * total:.4f} eV")
print("-- collision matrix, rates over the exact transport rate")
for count, pair in ((200, coarse), (800, fine)):
    print(f"N={count}: out-scattering {pair[0]:.2f}, "
          f"current relaxation {pair[1]:.4f}")
print("-- potentials finite at q = 0")
print(f"screening wavevector q_s: {4 * alpha * k_fermi:.4f} nm^-1, "
      f"s = q_s/2k: {s:.4f}")
print(f"integrals A, K, B: {int_A:.4f}, {int_K:.4f}, {int_B:.4f}")
for name, (tq, tt) in results.items():
    print(f"{name}: tau_q={tq * 1e12:.4f} ps, tau_tr={tt * 1e12:.4f} ps, "
          f"ratio={tt / tq:.2f}, mobility={mobility(tt):.0f} cm^2/Vs")
print(f"carriers: hbar/tau_q = {hbar_eVs / results['carriers'][0]:.5f} eV")
print(f"gate formula / Poisson solution: "
      f"{1 / gated_inverse(q_test) / poisson:.5f}")
print("-- neglected effects")
print(f"exact/Born transport rate, weak coupling mean: {weak:.4f}")
print(f"exact/Born transport rate, attractive: {attract:.3f}")
print(f"exact/Born transport rate, repulsive: {repel:.3f}")
print(f"shift with smaller radius and fewer waves: {phase_shift_error:.1e}")
print(f"phase step times (j+1/2)/alpha at j=10.5: {drift:.3f}")
print(f"setback {setback:.0f} nm: unscreened mobility times "
      f"{remote_gain:.2f}")
print(f"setback {setback:.0f} nm: total rate at theta_c=1e-5 times "
      f"{remote_share:.5f}")
print(f"kT/E_F at {temperature:.0f} K: {kT / e_fermi:.5f}; "
      f"at 300 K: {kT_room / e_fermi:.3f}")
print(f"soft phonon energy (rough): {soft_phonon:.3f} eV")
print(f"phonon occupation at {temperature:.0f} K: {phonons_cold:.1e}; "
      f"at 300 K: {phonons_room:.2f}")
print(f"trigonal warping of the energy: +-{100 * warping:.2f} %")
print(f"field in the gate oxide: {gate_field:.3f} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
dielectric constants below, above, mean: 4, 20, 12
band velocity: 1.0e+06 m/s
carrier density: 3.0e+12 cm^-2
impurity density: 5.0e+11 cm^-2
gate distance: 10 nm
coupling alpha: 0.1823
Fermi wavevector: 0.3070 nm^-1
Fermi energy: 0.2021 eV
-- direct sum over final states / formula
transport: 0.9921
total with q > 0.4 k: 1.0002
-- unscreened impurities
tau_tr: 0.1872 ps
k times transport mean free path: 57.5
transport rate as an energy, hbar/tau_tr: 0.00352 eV
mobility: 9263 cm^2/Vs
-- unscreened total rate, transfers below 2 pi/L dropped
L=0.1 um: theta_c=2.050e-01 rad, tau_tr/tau_q=5.25, tau_q=3.563e-02 ps, hbar/tau_q=0.0185 eV
L=1 um: theta_c=2.047e-02 rad, tau_tr/tau_q=61.21, tau_q=3.058e-03 ps, hbar/tau_q=0.2153 eV
L=10 um: theta_c=2.047e-03 rad, tau_tr/tau_q=621.11, tau_q=3.014e-04 ps, hbar/tau_q=2.1841 eV
-- collision matrix, rates over the exact transport rate
N=200: out-scattering 65.67, current relaxation 0.9900
N=800: out-scattering 265.67, current relaxation 0.9975
-- potentials finite at q = 0
screening wavevector q_s: 0.2239 nm^-1, s = q_s/2k: 0.3646
integrals A, K, B: 1.8246, 1.1250, 0.2076
carriers: tau_q=0.1611 ps, tau_tr=0.7082 ps, ratio=4.39, mobility=35048 cm^2/Vs
gate: tau_q=0.0285 ps, tau_tr=0.2314 ps, ratio=8.12, mobility=11450 cm^2/Vs
carriers+gate: tau_q=0.1927 ps, tau_tr=0.7208 ps, ratio=3.74, mobility=35673 cm^2/Vs
carriers: hbar/tau_q = 0.00408 eV
gate formula / Poisson solution: 1.00000
-- neglected effects
exact/Born transport rate, weak coupling mean: 1.0006
exact/Born transport rate, attractive: 1.292
exact/Born transport rate, repulsive: 0.811
shift with smaller radius and fewer waves: 1.1e-03
phase step times (j+1/2)/alpha at j=10.5: -1.018
setback 1 nm: unscreened mobility times 1.60
setback 1 nm: total rate at theta_c=1e-5 times 0.99993
kT/E_F at 4 K: 0.00171; at 300 K: 0.128
soft phonon energy (rough): 0.012 eV
phonon occupation at 4 K: 7.6e-16; at 300 K: 1.69
trigonal warping of the energy: +-1.09 %
field in the gate oxide: 0.271 MV/cm
ALL CHECKS PASSED
```
